# Magnetic Flux for Breaking Time-Reversal Symmetry in a Ballistic GaAs Dot: a numerical check

```python
"""Flux that breaks time-reversal symmetry in a ballistic chaotic dot.
Result under test: x = 8 pi^2 kappa k sqrt(A) (Phi/Phi0)^2, Phi0 = h/e.
x     : decay rate of time-reversed interference times Heisenberg time h/Delta
kappa : D/(v A^1.5), where directed area obeys <a^2> = D t at speed v
A, k  : dot area and Fermi wavenumber; Delta: spin-resolved level spacing
Disc of radius R with diffuse walls: x = (32/15) k R (Phi/Phi0)^2.
Closed dot: crossover at x of order 1. Open dot with N ideal channels in
total, if directed area diffuses well before escape: interference halved
near x = N, so crossover flux grows as sqrt(N).
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as sc

rng = np.random.default_rng(7)
pi = np.pi

# ---- Directed area in a diffuse disc, from shoelace sums over wall points
n_paths, n_chords = 20000, 40
emission = np.arcsin(rng.uniform(-1, 1, (n_paths, n_chords)))
wall_angle = np.cumsum(pi - 2 * emission, axis=1)
wall_angle = np.hstack([np.zeros((n_paths, 1)), wall_angle])
px, py = np.cos(wall_angle), np.sin(wall_angle)
area_sum = 0.5 * np.sum(px[:, :-1] * py[:, 1:] - py[:, :-1] * px[:, 1:], axis=1)
length = np.sum(np.hypot(np.diff(px, axis=1), np.diff(py, axis=1)), axis=1)
D_disc_mc = np.mean(area_sum**2) / np.mean(length)
D_disc = 4 / (15 * pi)                       # units v R^3
assert abs(D_disc_mc / D_disc - 1) < 0.05    # sampling error about 1 percent
kappa_disc = D_disc / pi**1.5


def renewal_rate(flux):
    """Decay rate (units v/R) of <exp(2 i theta)> without Gaussian averaging."""
    def balance(u):
        return quad(lambda p: 0.5 * np.cos(p) * np.exp(2 * u * np.cos(p))
                    * np.cos(2 * flux * np.sin(2 * p)), -pi / 2, pi / 2,
                    epsabs=1e-12, epsrel=1e-12)[0] - 1
    return brentq(balance, 0, 1, xtol=1e-13)


def gaussian_rate(flux):
    return 8 * pi**2 * (flux / pi)**2 * D_disc


assert abs(renewal_rate(0.02) / gaussian_rate(0.02) - 1) < 2e-3

# ---- Specular billiard between four overlapping discs: classical kappa
centres = np.array([[1., 0.], [0., 1.], [-1., 0.], [0., -1.]])
radii = np.array([0.76, 0.70, 0.80, 0.74])


def inside(x, y):
    ok = np.abs(x) + np.abs(y) < 1
    for c, r in zip(centres, radii):
        ok &= (x - c[0])**2 + (y - c[1])**2 > r**2
    return ok


fine = np.arange(-0.6, 0.6, 0.001) + 0.0005
billiard_area = np.sum(inside(*np.meshgrid(fine, fine))) * 1e-6
n_rays = 20000
launch = rng.uniform(0, 2 * pi, n_rays)
pos = np.zeros((n_rays, 2))
direc = np.column_stack([np.cos(launch), np.sin(launch)])
swept, path = np.zeros(n_rays), np.zeros(n_rays)
record = {}
for bounce in range(1, 101):
    hits = np.full((4, n_rays), np.inf)
    for j in range(4):
        rel = pos - centres[j]
        b = np.sum(rel * direc, axis=1)
        disc = b**2 - np.sum(rel**2, axis=1) + radii[j]**2
        good = (b < 0) & (disc > 0)
        hits[j, good] = np.maximum(-b[good] - np.sqrt(disc[good]), 0)
    which = np.argmin(hits, axis=0)
    step = hits[which, np.arange(n_rays)]
    assert np.all(np.isfinite(step))
    new = pos + step[:, None] * direc
    if bounce > 30:
        swept += 0.5 * (pos[:, 0] * new[:, 1] - pos[:, 1] * new[:, 0])
        path += step
    normal = (new - centres[which]) / radii[which][:, None]
    direc = direc - 2 * np.sum(direc * normal, axis=1)[:, None] * normal
    direc /= np.linalg.norm(direc, axis=1)[:, None]
    pos = new
    if bounce in (50, 100):
        record[bounce] = (np.mean(swept**2), np.mean(path))
D_spec = ((record[100][0] - record[50][0])
          / (record[100][1] - record[50][1]))
kappa_spec = D_spec / billiard_area**1.5

# ---- Same billiard in quantum mechanics (hbar^2/2m = 1) on a lattice
h = 0.0065
line = np.arange(-0.6, 0.6, h) + 0.31 * h
X, Y = np.meshgrid(line, line, indexing="ij")
mask = inside(X, Y)
index = np.full(mask.shape, -1)
n_sites = int(mask.sum())
index[mask] = np.arange(n_sites)
xs, ys = X[mask], Y[mask]
pairs = []
for first, second in ((index[:-1], index[1:]), (index[:, :-1], index[:, 1:])):
    both = (first >= 0) & (second >= 0)
    pairs.append(np.array([first[both], second[both]]))
bi, bj = np.hstack(pairs)
hop = sp.coo_matrix((np.ones(len(bi)), (bi, bj)), shape=(n_sites, n_sites))
ham = (4 * sp.identity(n_sites) - hop - hop.T) / h**2
twist = (pi / billiard_area) * (xs[bi] * ys[bj] - ys[bi] * xs[bj]) / h**2
flux_op = sp.coo_matrix((twist, (bi, bj)), shape=(n_sites, n_sites))
flux_op = (flux_op - flux_op.T).tocsr()      # dH/d(Phi/Phi0) up to factor i
energy, psi = eigsh(ham.tocsc(), k=170, sigma=0, v0=rng.normal(size=n_sites))
order = np.argsort(energy)
energy, psi = energy[order], psi[:, order]
elements = psi.T @ (flux_op @ psi)
spacing = 4 * pi / billiard_area
scaled = []
for m in range(70, 166):
    for n in range(m + 1, m + 5):
        k_mean = np.sqrt(0.5 * (energy[m] + energy[n]))
        scaled.append(elements[m, n]**2
                      / (spacing**2 * k_mean * np.sqrt(billiard_area)))
kappa_quantum = np.mean(scaled)
# about 400 fluctuating elements, plus wall corrections of order 1/(k L)
assert abs(kappa_quantum / kappa_spec - 1) < 0.30

# ---- Closed dot: level-ratio statistic of H = S + i alpha A
M, n_mat = 80, 300
g1 = rng.normal(size=(n_mat, M, M))
g2 = rng.normal(size=(n_mat, M, M))
sym = (g1 + g1.transpose(0, 2, 1)) / np.sqrt(2)
anti = (g2 - g2.transpose(0, 2, 1)) / np.sqrt(2)


def mean_ratio(alpha):
    matrices = sym if alpha == 0 else sym + 1j * alpha * anti
    levels = np.linalg.eigvalsh(matrices)[:, M // 4:3 * M // 4]
    gaps = np.diff(levels, axis=1)
    return np.mean(np.minimum(gaps[:, 1:], gaps[:, :-1])
                   / np.maximum(gaps[:, 1:], gaps[:, :-1]))


r_goe, r_gue = mean_ratio(0), mean_ratio(1)
assert abs(r_goe - 0.531) < 0.012 and abs(r_gue - 0.600) < 0.012
x_grid = np.array([0.25, 0.5, 1., 2., 4., 8.])
fraction = np.array([(mean_ratio(np.sqrt(x / (8 * M))) - r_goe)
                     / (r_gue - r_goe) for x in x_grid])
assert fraction[0] < 0.5 < fraction[-1]
up = int(np.argmax(fraction > 0.5))
weight = (0.5 - fraction[up - 1]) / (fraction[up] - fraction[up - 1])
x_closed = x_grid[up - 1] * (x_grid[up] / x_grid[up - 1])**weight
assert 0.3 < x_closed < 8                    # of order one

# ---- Open dot: random scattering matrices with ideal channels
M_open = 140
root = np.sqrt(M_open)


def scattering_averages(N, samples):
    """Time-reversed correlator and backscattering excess at x = N/2 and 2N."""
    cross, direct, diagonal = np.zeros(2), np.zeros(2), np.zeros(2)
    off = ~np.eye(N, dtype=bool)
    source = np.eye(M_open, N)
    for _ in range(samples):
        a = rng.normal(size=(M_open, M_open))
        b = rng.normal(size=(M_open, M_open))
        s_part, a_part = (a + a.T) / np.sqrt(2), (b - b.T) / np.sqrt(2)
        for q, x in enumerate((N / 2, 2 * N)):
            al = np.sqrt(x / (8 * M_open))
            D = -(s_part + 1j * al * a_part) / np.sqrt(1 + al**2)
            D[np.arange(N), np.arange(N)] += 1j * root
            S = np.eye(N) - 2j * root * np.linalg.solve(D, source)[:N]
            cross[q] += np.sum((S * S.T.conj()).real[off])
            direct[q] += np.sum(np.abs(S[off])**2)
            diagonal[q] += np.sum(np.abs(np.diag(S))**2)
    assert np.allclose(S @ S.conj().T, np.eye(N), atol=1e-8)
    return cross / direct, diagonal * (N - 1) / direct - 1


channels = np.array([4, 8, 16])
x_half, correlators, excesses = [], [], []
for N, samples in zip(channels, (600, 400, 250)):
    corr, excess = scattering_averages(N, samples)
    w = (corr[0] - 0.5) / (corr[0] - corr[1])
    x_half.append(N / 2 * 4**w)
    correlators.append(corr)
    excesses.append(excess)
x_half = np.array(x_half)
exponent = np.polyfit(np.log(channels), 0.5 * np.log(x_half), 1)[0]
# corrections of relative order 1/N are expected at N = 4
assert np.all((x_half / channels > 0.6) & (x_half / channels < 1.5))
assert abs(exponent - 0.5) < 0.12
assert np.all(np.abs(excesses[-1] - np.array([2 / 3, 1 / 3])) < 0.15)

# ---- Worked example: GaAs dot, rough typical parameters
R, density, mass = 0.5e-6, 3e15, 0.067 * sc.m_e
mobility, tau_phi, temperature = 100.0, 1e-9, 0.05
g_factor, permittivity, gap_eV = 0.44, 12.9, 1.5
phi0 = sc.h / sc.e
area = pi * R**2
kF = np.sqrt(2 * pi * density)
vF = sc.hbar * kF / mass
EF = (sc.hbar * kF)**2 / (2 * mass)
Delta = 2 * pi * sc.hbar**2 / (mass * area)
tH = sc.h / Delta
f1 = np.sqrt(15 / (32 * kF * R))
B1 = f1 * phi0 / area
# SI check of the compact formula from the area-diffusion rate
x_SI = 8 * pi**2 * (B1 / phi0)**2 * (D_disc_mc * vF * R**3) * tH
assert abs(x_SI - 1) < 0.05
N_ex = 8
B_ex = np.sqrt(N_ex) * B1
f_ex = np.sqrt(N_ex) * f1
rate_ratio = renewal_rate(f_ex) / gaussian_rate(f_ex)
assert abs(rate_ratio - 1) < 0.1
dip = 2 * (N_ex / 2)**2 * (1 / N_ex - 1 / (N_ex + 1))
N_phi = tH / tau_phi
charging = sc.e**2 / (8 * sc.epsilon_0 * permittivity * R)

print(f"disc D/(v R^3): formula {D_disc:.5f}, sampled {D_disc_mc:.5f}")
print(f"kappa diffuse disc {kappa_disc:.5f}")
print(f"kappa specular billiard: rays {kappa_spec:.5f}, "
      f"quantum {kappa_quantum:.5f}")
print(f"level ratio: x=0 {r_goe:.4f}, fully broken {r_gue:.4f}")
for x, fr in zip(x_grid, fraction):
    print(f"  x {x:.2f}: crossover fraction {fr:.2f}")
print(f"closed-dot midpoint x_c {x_closed:.2f}")
for N, xh, c, e in zip(channels, x_half, correlators, excesses):
    print(f"N {N}: x_half {xh:.2f}, x_half/N {xh / N:.2f}")
    print(f"  correlator at x=N/2, 2N: {c[0]:.3f}, {c[1]:.3f}")
    print(f"  backscatter excess at same x: {e[0]:.3f}, {e[1]:.3f}")
print(f"fitted exponent of crossover flux in N {exponent:.3f}")
print(f"radius {R * 1e6:.2f} um, area {area * 1e12:.4f} um2")
print(f"density {density * 1e-4:.1e} cm^-2, mass {mass / sc.m_e:.3f} m_e")
print(f"kF {kF * 1e-9:.4f} nm^-1, kF R {kF * R:.2f}, vF {vF:.3e} m/s")
print(f"Fermi energy {EF / sc.e * 1e3:.2f} meV")
print(f"level spacing {Delta / sc.e * 1e6:.2f} ueV, t_H {tH * 1e9:.3f} ns")
print(f"flux quantum h/e {phi0:.4e} Wb")
print(f"closed, x=1: flux {f1:.4f} Phi0, field {B1 * 1e3:.3f} mT")
print(f"closed, x=x_c: flux {f1 * np.sqrt(x_closed):.4f} Phi0, "
      f"field {B1 * np.sqrt(x_closed) * 1e3:.3f} mT")
for N in (4, 8, 16):
    print(f"open N={N}: flux {f1 * np.sqrt(N):.4f} Phi0, field "
          f"{B1 * np.sqrt(N) * 1e3:.3f} mT, over x_c field "
          f"{np.sqrt(N / x_closed):.2f}")
print(f"N={N_ex}: zero-field conductance dip {dip:.3f} e2/h (both spins)")
print(f"N={N_ex}: wall hits before escape {2 * kF * R / N_ex:.1f}")
print(f"N={N_ex}: total lead width {N_ex * pi / kF * 1e9:.0f} nm, "
      f"share of wall {N_ex / (2 * kF * R):.3f}")
print(f"N={N_ex}: renewal/Gaussian decay rate {rate_ratio:.4f}")
print(f"N={N_ex}: cyclotron radius {sc.hbar * kF / (sc.e * B_ex) * 1e6:.0f} um")
zeeman = g_factor * sc.physical_constants["Bohr magneton"][0] * B_ex
print(f"N={N_ex}: Zeeman energy {zeeman / sc.e * 1e6:.4f} ueV (g {g_factor})")
print(f"mobility {mobility * 1e4:.0e} cm2/Vs: mean free path "
      f"{sc.hbar * kF * mobility / sc.e * 1e6:.1f} um")
print(f"dephasing time {tau_phi * 1e9:.1f} ns: extra channels {N_phi:.2f}, "
      f"N={N_ex} field factor {np.sqrt(1 + N_phi / N_ex):.3f}")
print(f"temperature {temperature * 1e3:.0f} mK: kT "
      f"{sc.k * temperature / sc.e * 1e6:.2f} ueV")
print(f"isolated-disc charging energy {charging / sc.e * 1e3:.3f} meV "
      f"(permittivity {permittivity})")
print(f"EF over band gap {EF / sc.e / gap_eV:.4f} (gap {gap_eV} eV)")
print(f"this specular billiard/diffuse disc: closed-dot flux at equal area "
      f"{np.sqrt(kappa_disc / kappa_spec):.3f}")
print("success")
```

Output:

```
disc D/(v R^3): formula 0.08488, sampled 0.08546
kappa diffuse disc 0.01524
kappa specular billiard: rays 0.01060, quantum 0.01317
level ratio: x=0 0.5317, fully broken 0.6042
  x 0.25: crossover fraction 0.11
  x 0.50: crossover fraction 0.20
  x 1.00: crossover fraction 0.33
  x 2.00: crossover fraction 0.51
  x 4.00: crossover fraction 0.71
  x 8.00: crossover fraction 0.86
closed-dot midpoint x_c 1.89
N 4: x_half 4.55, x_half/N 1.14
  correlator at x=N/2, 2N: 0.692, 0.368
  backscatter excess at same x: 0.696, 0.380
N 8: x_half 7.97, x_half/N 1.00
  correlator at x=N/2, 2N: 0.666, 0.332
  backscatter excess at same x: 0.729, 0.367
N 16: x_half 16.86, x_half/N 1.05
  correlator at x=N/2, 2N: 0.683, 0.343
  backscatter excess at same x: 0.703, 0.349
fitted exponent of crossover flux in N 0.473
radius 0.50 um, area 0.7854 um2
density 3.0e+11 cm^-2, mass 0.067 m_e
kF 0.1373 nm^-1, kF R 68.65, vF 2.372e+05 m/s
Fermi energy 10.72 meV
level spacing 9.10 ueV, t_H 0.455 ns
flux quantum h/e 4.1357e-15 Wb
closed, x=1: flux 0.0826 Phi0, field 0.435 mT
closed, x=x_c: flux 0.1136 Phi0, field 0.598 mT
open N=4: flux 0.1653 Phi0, field 0.870 mT, over x_c field 1.45
open N=8: flux 0.2337 Phi0, field 1.231 mT, over x_c field 2.06
open N=16: flux 0.3305 Phi0, field 1.741 mT, over x_c field 2.91
N=8: zero-field conductance dip 0.444 e2/h (both spins)
N=8: wall hits before escape 17.2
N=8: total lead width 183 nm, share of wall 0.058
N=8: renewal/Gaussian decay rate 1.0094
N=8: cyclotron radius 73 um
N=8: Zeeman energy 0.0313 ueV (g 0.44)
mobility 1e+06 cm2/Vs: mean free path 9.0 um
dephasing time 1.0 ns: extra channels 0.45, N=8 field factor 1.028
temperature 50 mK: kT 4.31 ueV
isolated-disc charging energy 0.351 meV (permittivity 12.9)
EF over band gap 0.0071 (gap 1.5 eV)
this specular billiard/diffuse disc: closed-dot flux at equal area 1.199
success
```
